\section*{Dirac 1s g Factor and Magnetisability of a One-Electron Ion}

\section*{Problem}

An electron is bound in the 1s state of a fixed point nucleus of charge $Z$ without spin. It obeys the Dirac equation in a weak uniform magnetic field $B$ along $z$. In atomic units, with $c=1/\alpha$ and electron charge $-1$,
\begin{equation}
H=c\,\boldsymbol\alpha\cdot(\mathbf p+\mathbf A)+\beta c^2-\frac Zr,
\qquad \mathbf A=\tfrac12\mathbf B\times\mathbf r .
\end{equation}
The $g$ factor and the magnetisability $\chi$ are defined by the level with angular momentum projection $m=\pm\frac12$:
\begin{equation}
E(m)=E_0+\tfrac12 g\,mB-\tfrac12\chi B^2+\dots
\label{def}
\end{equation}
The factor $\frac12$ in the linear term is the Bohr magneton.

(a) Find $g$ as a function of $x=Z\alpha<1$.

(b) Reduce $\chi$ to radial sums over Dirac states.

(c) Evaluate these sums accurately enough to find the leading relativistic correction to $\chi$, and compare it with that of $g$.

(d) Identify the states that produce the diamagnetism, and evaluate the results for $Z=20$.

\section*{Solution}

\subsection*{Scaling and the ground state}

Measure lengths in units of $1/Z$ and energies in units of $Z^2$. The Hamiltonian then has unit nuclear charge, $c$ is replaced by $c/Z=1/x$, and the field by $b_0=B/Z^2$. A linear energy coefficient is unchanged on returning to atomic units, since $Z^2b_0=B$. A quadratic one acquires $1/Z^2$, since $Z^2b_0^2=B^2/Z^2$. Scaled units are used below until the final formulas.

Write $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$ and
\begin{equation}
\psi=\frac1r\begin{pmatrix}P\,\Omega_\kappa\\ iQ\,\Omega_{-\kappa}\end{pmatrix},
\qquad \Omega_{-\kappa}=-\sigma_r\Omega_\kappa .
\end{equation}
From $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$ and $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa$, the radial Hamiltonian acting on $(P,Q)$ is
\begin{equation}
h_\kappa=\begin{pmatrix}
\dfrac1{x^2}-\dfrac1r & \dfrac1x\left(-\dfrac{d}{dr}+\dfrac\kappa r\right)\\[2mm]
\dfrac1x\left(\dfrac{d}{dr}+\dfrac\kappa r\right)&-\dfrac1{x^2}-\dfrac1r
\end{pmatrix}.
\label{h}
\end{equation}
For 1s, $\kappa=-1$. Try
\begin{equation}
P_0=Nr^\gamma e^{-r},\quad Q_0=-bP_0,\quad E_0=\frac{\gamma}{x^2},\quad \gamma=\sqrt{1-x^2}.
\end{equation}
Since $P_0'=(\gamma/r-1)P_0$, the upper equation divided by $P_0$ is
\begin{equation}
\frac{1-\gamma}{x^2}-\frac1r+\frac bx\left(\frac{\gamma+1}r-1\right)=0 .
\end{equation}
The constant terms require $b=(1-\gamma)/x$ and the $1/r$ terms require $b=x/(1+\gamma)$. These agree because $x^2=(1-\gamma)(1+\gamma)$. The lower equation,
\begin{equation}
\frac1x\left(\frac{\gamma-1}r-1\right)+b\left(\frac{1+\gamma}{x^2}+\frac1r\right)=0,
\end{equation}
holds for the same $b$. Also $b^2=(1-\gamma)/(1+\gamma)$, so $1+b^2=2/(1+\gamma)$.

With the full density $P_0^2+Q_0^2=(1+b^2)P_0^2$ normalised to one, ratios of gamma functions give
\begin{equation}
\langle r\rangle=\frac{2\gamma+1}2,\qquad
\langle r^2\rangle=\frac{(\gamma+1)(2\gamma+1)}2,
\end{equation}
and integrals over the upper component alone are
\begin{equation}
\int_0^\infty r^kP_0^2\,dr=\frac{1+\gamma}2\langle r^k\rangle .
\label{upper}
\end{equation}

\subsection*{Angular reduction}

The field term is $V=(b_0r/2x)\,\boldsymbol\alpha\cdot\boldsymbol\tau$, with $\boldsymbol\tau=\hat{\mathbf z}\times\hat{\mathbf r}$. The product rule for Pauli matrices, with $\boldsymbol\tau\perp\hat{\mathbf r}$, gives
\begin{equation}
(\boldsymbol\sigma\cdot\boldsymbol\tau)\sigma_r=
i\boldsymbol\sigma\cdot(\boldsymbol\tau\times\hat{\mathbf r})=iM,
\qquad M=\sigma_r\cos\theta-\sigma_z .
\end{equation}
Let $\Omega$ be the 1s spinor with $m=\frac12$, a constant spin-up spinor. The upper component of $V\psi$ contains
\begin{equation}
(\boldsymbol\sigma\cdot\boldsymbol\tau)\,iQ_0(-\sigma_r\Omega)=Q_0M\Omega .
\end{equation}
In the lower component, $\sigma_r$ anticommutes with $\boldsymbol\sigma\cdot\boldsymbol\tau$, so
\begin{equation}
(\boldsymbol\sigma\cdot\boldsymbol\tau)P_0\Omega
=-\sigma_r(\boldsymbol\sigma\cdot\boldsymbol\tau)\sigma_rP_0\Omega
=iP_0(-\sigma_r)M\Omega .
\end{equation}
Thus the field exchanges $P_0$ and $Q_0$, and $M\Omega$ fixes the angular channels. Split off its spherical average:
\begin{equation}
M=-\tfrac23\sigma_z+D,\qquad D=\sigma_r\cos\theta-\tfrac13\sigma_z .
\end{equation}
The first term returns $-\frac23\Omega$. The second contains only $l=2$ harmonics. Since $M$ is a component of a vector operator, it takes $j=\frac12$ to at most $j=\frac32$, so $D\Omega$ belongs to $d_{3/2}$, or $\kappa=2$. Its squared norm follows from $\{\sigma_r,\sigma_z\}=2\cos\theta$:
\begin{equation}
\overline{D^2}=\overline{\cos^2\theta-\tfrac23\cos^2\theta+\tfrac19}
=\tfrac19+\tfrac19=\tfrac29 .
\end{equation}
In a channel with angular factor $a$, therefore,
\begin{equation}
V:\ u_0\mapsto\frac{b_0}{2x}\,a\,Wu_0,\qquad
W\begin{pmatrix}P\\Q\end{pmatrix}=r\begin{pmatrix}Q\\P\end{pmatrix},
\end{equation}
with $u_0=(P_0,Q_0)$, $a_s=-\frac23$ and $a_d^2=\frac29$.

\subsection*{(a) The g factor}

The projection $m$ is conserved, so the two degenerate 1s states do not mix. The required expectation value is
\begin{equation}
w=\langle W\rangle=2\int_0^\infty rP_0Q_0\,dr
=-b(1+\gamma)\langle r\rangle=-\frac{x(2\gamma+1)}2 ,
\label{w}
\end{equation}
where \eqref{upper} and $b(1+\gamma)=x$ were used. The first-order energy for $m=\frac12$ is
\begin{equation}
E_1=\frac{b_0}{2x}\left(-\frac23\right)w=\frac{2\gamma+1}6\,b_0 .
\end{equation}
By \eqref{def} this equals $gb_0/4$. Hence
\begin{equation}
\boxed{g=\tfrac23(1+2\gamma)},\qquad
g=2\left[1-\tfrac13x^2+O(x^4)\right],
\label{g}
\end{equation}
the expansion following from $\gamma=1-x^2/2+O(x^4)$. As $x\to0$, $g\to2$. In the opposite limit of the point-nucleus model, $x\to1$, $g\to\frac23$.

\subsection*{(b) Second-order energy}

A rotation by $\pi$ about the $x$ axis reverses both $m$ and $B$. The quadratic coefficient is therefore the same for both values of $m$. Second-order perturbation theory gives
\begin{equation}
E_2=\frac{b_0^2}{4x^2}\left(\frac49R_s+\frac29R_d\right),\qquad
R=\sum_{n\ne0}\frac{|\langle n|W|0\rangle|^2}{E_0-E_n}.
\end{equation}
The sums include the continua and the negative-energy states, because the eigenfunctions are complete only with both signs of energy. Restoring $Z$ and comparing with $-\chi B^2/2$ gives
\begin{equation}
\chi=\chi_s+\chi_d,\qquad
\chi_s=-\frac{2R_s}{9x^2Z^2},\qquad
\chi_d=-\frac{R_d}{9x^2Z^2}.
\label{chi}
\end{equation}

\subsection*{(c) The s channel in closed form}

Instead of summing over states, solve for the first-order function $u_1=(P_1,Q_1)$:
\begin{equation}
(h_{-1}-E_0)u_1=-(W-w)u_0,\qquad R_s=\langle u_0|W-w|u_1\rangle .
\label{response}
\end{equation}
Adding a multiple of $u_0$ to $u_1$ changes neither relation. The source has one more power of $r$ than $u_0$, which suggests $P_1=p\,rP_0$ and $Q_1=q\,rP_0$ with constant $p$ and $q$. Divided by $P_0$, the two equations become
\begin{align}
\frac{1-\gamma}{x^2}pr-p-\frac qx(\gamma+2-r)&=br+w,\\
\frac px(\gamma-r)-\frac{1+\gamma}{x^2}qr-q&=-r-bw .
\end{align}
The terms in $r$ of the first equation give $bp+q=bx$. Those of the second, multiplied by $-bx$, give the same condition. Insert $q=b(x-p)$ and $b/x=1/(1+\gamma)$ into the constant terms of the first equation:
\begin{equation}
-p-\frac{\gamma+2}{1+\gamma}(x-p)=w
\quad\Rightarrow\quad
\frac p{1+\gamma}=w+\frac{(\gamma+2)x}{1+\gamma}.
\end{equation}
With \eqref{w},
\begin{equation}
p=\frac x2(3-\gamma-2\gamma^2)=\frac x2(1-\gamma)(3+2\gamma).
\label{p}
\end{equation}
The constant terms of the second equation remain to be checked. Using $bx=1-\gamma$, their left side is
\begin{equation}
\frac{\gamma p}x-b(x-p)=\frac px-(1-\gamma)
=\frac{(1-\gamma)(1+2\gamma)}2=-bw,
\end{equation}
as required. The trial function therefore solves \eqref{response}.

Its contribution is
\begin{equation}
R_s=\int_0^\infty P_0^2\left[r^2(q-bp)-wr(p-bq)\right]dr .
\end{equation}
For the first term, $q-bp=b(x-2p)$ and $x-2p=x(2\gamma^2+\gamma-2)$. Equation \eqref{upper} and $b(1+\gamma)=x$ turn it into $\frac12x^2(2\gamma^2+\gamma-2)\langle r^2\rangle$. For the second,
\begin{equation}
\frac{1+\gamma}2(p-bq)=p-\frac{x(1-\gamma)}2
=x(1-\gamma)(1+\gamma)=x^3 .
\end{equation}
It contributes $-wx^3\langle r\rangle=x^4(2\gamma+1)^2/4$. Writing one factor $x^2$ of this term as $(1-\gamma)(1+\gamma)$ gives
\begin{align}
R_s&=\frac{x^2(\gamma+1)(2\gamma+1)}4
\left[2\gamma^2+\gamma-2+(1-\gamma)(2\gamma+1)\right]\nonumber\\
&=\frac{x^2(\gamma+1)(2\gamma+1)(2\gamma-1)}4 .
\end{align}
From \eqref{chi},
\begin{equation}
\chi_s=-\frac{(\gamma+1)(4\gamma^2-1)}{18Z^2}.
\label{chis}
\end{equation}
No expansion in $x$ has been made here.

\subsection*{(c) The d channel to the required order}

Let $G=(E_0-h_2)^{-1}$ and $s=Wu_0$, so that $R_d=\langle s|G|s\rangle$. For any trial function $t$, define the residual $\rho=s-(E_0-h_2)t$. Then $Gs=t+G\rho$, and
\begin{align}
R_d&=\langle s|t\rangle+\langle s|G|\rho\rangle
=\langle s|t\rangle+\langle t|\rho\rangle+\langle\rho|G|\rho\rangle\nonumber\\
&=2\langle t|s\rangle-\langle t|E_0-h_2|t\rangle+\langle\rho|G|\rho\rangle .
\label{var}
\end{align}
The error of dropping the last term is quadratic in the residual. In the lower component, $E_0-h_2$ is dominated by $2/x^2$ and the source is $rP_0$. This suggests $t=(0,T)$ with $T=x^2rP_0/2$. The residual components are
\begin{align}
\rho_1&=rQ_0-\frac1x\left(T'-\frac{2T}r\right)
=\frac{x(1-\gamma)}2\left(1-\frac r{1+\gamma}\right)P_0,\\
\rho_2&=rP_0-\left(\frac{1+\gamma}{x^2}+\frac1r\right)T
=\left(\frac{1-\gamma}2r-\frac{x^2}2\right)P_0 .
\end{align}
Since $1-\gamma=O(x^2)$, they are of order $x^3$ and $x^2$.

To estimate $G\rho=(P,Q)$, solve the lower equation at leading order:
\begin{equation}
Q\simeq\frac x2\left(P'+\frac{2P}r\right)+\frac{x^2}2\rho_2 .
\end{equation}
Substitution into the upper equation gives the nonrelativistic d-wave problem
\begin{equation}
\left(\frac12\frac{d^2}{dr^2}-\frac3{r^2}+\frac1r-\frac12\right)P
\simeq\rho_1-\frac x2\left(\frac d{dr}-\frac2r\right)\rho_2 .
\end{equation}
The energy $-\frac12$ is not a d-wave eigenvalue, so $P=O(x^3)$ and then $Q=O(x^4)$. Both products in $\langle\rho|G|\rho\rangle$ are $O(x^6)$, whereas $R_d$ is $O(x^2)$. The omitted term is of relative order $x^4$.

The retained terms of \eqref{var} are
\begin{align}
R_d&\simeq x^2\int r^2P_0^2\,dr
-\frac{x^4}4\int r^2\left(\frac{1+\gamma}{x^2}+\frac1r\right)P_0^2\,dr\nonumber\\
&=\frac{x^2(3-\gamma)}4\int r^2P_0^2\,dr-\frac{x^4}4\int rP_0^2\,dr .
\end{align}
By \eqref{upper}, the integrals are $(1+\gamma)^2(2\gamma+1)/4$ and $(1+\gamma)(2\gamma+1)/4$. Therefore
\begin{align}
R_d&\simeq\frac{x^2(1+\gamma)(2\gamma+1)}{16}
\left[(3-\gamma)(1+\gamma)-(1-\gamma)(1+\gamma)\right]\nonumber\\
&=\frac{x^2(1+\gamma)^2(2\gamma+1)}8,
\end{align}
and
\begin{equation}
\chi_d=-\frac{(1+\gamma)^2(2\gamma+1)}{72Z^2}\left[1+O(x^4)\right].
\label{chid}
\end{equation}

\subsection*{(c) The total and its leading correction}

Adding \eqref{chis} and \eqref{chid}, with $4(2\gamma-1)+(1+\gamma)=3(3\gamma-1)$, gives
\begin{equation}
\chi=-\frac{(\gamma+1)(2\gamma+1)(3\gamma-1)}{24Z^2}
\left[1+O(x^4)\right].
\label{compact}
\end{equation}
With $\gamma=1-x^2/2+O(x^4)$, the three factors are
\begin{equation}
2\left(1-\tfrac14x^2\right),\qquad
3\left(1-\tfrac13x^2\right),\qquad
2\left(1-\tfrac34x^2\right)
\end{equation}
to this order. Since $\frac14+\frac13+\frac34=\frac43$,
\begin{equation}
\boxed{\chi=-\frac1{2Z^2}\left[1-\frac43(Z\alpha)^2+O\big((Z\alpha)^4\big)\right]}.
\label{result}
\end{equation}
The coefficient $\frac43$ belongs to the magnetisability; the corresponding coefficient for $g$ is $\frac13$.

The prefactor can be checked in the nonrelativistic theory. There the quadratic energy is $\langle A^2\rangle/2=B^2\langle r^2\sin^2\theta\rangle/8$. With $\langle r^2\rangle=3/Z^2$ and $\overline{\sin^2\theta}=\frac23$ it equals $B^2/(4Z^2)$, so $\chi=-1/(2Z^2)$. The linear operator $L_z+2S_z$ has the 1s state as an eigenstate and adds nothing in second order.

Orbital contraction explains only part of the correction. The first two factors in \eqref{compact} are $2\langle r^2\rangle$ in scaled units, and they reduce $|\chi|$ by the fraction $\frac7{12}x^2$. The remaining $\frac34x^2$ is not contained in the mean square radius.

\subsection*{(d) Origin of the diamagnetism}

Every positive-energy state in the sums lies above 1s. Its denominator $E_0-E_n$ is negative, so it lowers the energy and contributes paramagnetically. The negative-energy states have $E_0-E_n>0$ and raise it. They must supply the diamagnetism, since this Hamiltonian has no term quadratic in $\mathbf A$.

For small $x$ the positive-energy part is small, for a definite reason. For states of nonrelativistic energy, the lower equation gives $Q_n\simeq(x/2)(P_n'+\kappa P_n/r)$, and for the ground state $Q_0\simeq(x/2)(P_0'-P_0/r)$. Integration by parts then yields
\begin{align}
\langle n|W|0\rangle&\simeq\frac x2\int
\left[r(P_nP_0)'+(\kappa-1)P_nP_0\right]dr\nonumber\\
&=\frac x2(\kappa-2)\int P_nP_0\,dr .
\end{align}
For $\kappa=2$ the prefactor vanishes. For $\kappa=-1$ the overlap vanishes by orthogonality. The surviving elements are $O(x^3)$, their squares $O(x^6)$, and their share of $R$ is $O(x^4)$. This estimate does not cover continuum states of relativistic momentum, so its order was also tested numerically. From $Z=10$ to $Z=20$ the share grows by a factor 15.61, close to $2^4=16$. The smallness does not persist as $x\to1$. By \eqref{chis}, $\chi_s$ changes sign at $\gamma=\frac12$, between $Z=118$ and $Z=119$. The total $\chi$ of the point-nucleus model turns positive between $Z=129$ and $Z=130$, near the zero $\gamma=\frac13$ of \eqref{compact}; beyond it the positive-energy states outweigh the negative-energy ones.

\subsection*{(d) Numbers for Z = 20}

For the one-electron calcium ion,
\begin{equation}
x=\frac{20}{137.035999}=0.145947,\quad x^2=0.021301,\quad \gamma=0.989292 .
\end{equation}
Equation \eqref{g} gives
\begin{equation}
g=\tfrac23(1+2\times0.989292)=1.985723,
\end{equation}
while its two-term expansion gives $1.985800$. The two channels give
\begin{align}
\chi_s&=-\frac{1.989292\,(4\times0.978699-1)}{18\times400}
=-8.0533\times10^{-4},\\
\chi_d&\simeq-\frac{(1.989292)^2\times2.978584}{72\times400}
=-4.0927\times10^{-4}
\end{align}
in atomic units. Their sum is $-1.21461\times10^{-3}$. The nonrelativistic value is $-1.25000\times10^{-3}$, and the two-term expansion \eqref{result} gives $-1.21450\times10^{-3}$.

An independent evaluation diagonalises \eqref{h} in a Laguerre basis and sums over the resulting states. It gives $\chi=-1.21461\times10^{-3}$ atomic units, or $-9.5845\times10^{-32}\ \mathrm{J\,T^{-2}}$. The positive-energy states contribute $-2.5\times10^{-4}$ of the total, the minus sign marking their opposite effect. The d-channel part of the state sum exceeds the approximate formula \eqref{chid} in magnitude by $3.9\times10^{-6}$ of the formula's value. This relative difference grows by a factor 16.21 from $Z=10$ to $Z=20$, as expected for order $x^4$.

The ratio of $\chi$ to $-1/(2Z^2)$ shows the range of the expansion:
\begin{center}
\begin{tabular}{rcccc}
$Z$ & $g$ & state sum & eq.~\eqref{compact} & $1-\frac43x^2$\\
\hline
1 & 1.99996 & 0.99993 & 0.99993 & 0.99993\\
20 & 1.98572 & 0.97169 & 0.97168 & 0.97160\\
50 & 1.90808 & 0.82595 & 0.82590 & 0.82250\\
80 & 1.74921 & 0.56912 & 0.56880 & 0.54559
\end{tabular}
\end{center}
At $Z=80$ the two-term expansion is too small in magnitude by about 4\% of the state sum, whereas \eqref{compact} is within 0.1\%. Extrapolating the numerical values to $x=0$ gives the coefficients $1.33333$ for $\chi$ and $0.33333$ for $g$. The numerical output collects these comparisons.

The digits serve to compare formulas within one model. Radiative corrections, nuclear recoil and nuclear size are left out. The radiative shift of a free electron's $g$ factor alone is about $\alpha/\pi\approx0.002$, larger than the error of the two-term expansion of $g$ at $Z=20$. The expansion in $B$ itself requires $B\ll Z^2$ in atomic units. Finally, $\chi$ is the response at fixed $m$: a thermal population of the two spin levels adds a temperature-dependent paramagnetism through $g$, which is not part of $\chi$.

\section*{Computed values}
\begin{verbatim}
speed of light c = 137.035999 a.u.
atomic unit of magnetisability = 7.891037e-29 J/T^2
angular factor, s channel = -0.666667
angular factor squared, d channel = 0.222222
extrapolated x^2 coefficient in 1-g/2 = 0.33333
extrapolated x^2 coefficient in 1-chi/chi_nr = 1.33333
Worked example: one-electron calcium ion, Z = 20
x = Z alpha = 0.145947
x^2 = 0.021301
gamma = 0.989292
g, matrix = 1.985723
g, formula = 1.985723
g, expansion 2(1-x^2/3) = 1.985800
chi s part, matrix = -8.053313e-04 a.u.
chi s part, formula = -8.053313e-04 a.u.
chi d part, matrix = -4.092761e-04 a.u.
chi d part, approximate formula = -4.092745e-04 a.u.
chi total, matrix = -1.214607e-03 a.u.
chi total, matrix = -9.58451e-32 J/T^2
chi total, compact formula = -1.214606e-03 a.u.
chi nonrelativistic = -1.250000e-03 a.u.
chi two-term expansion = -1.214499e-03 a.u.
positive-energy part / total chi, Z=20 = -2.535e-04
growth of that ratio from Z=10 to 20 = 15.61
relative d-formula error, Z=20 = 3.904e-06
growth of d-formula error, Z=10 to 20 = 16.21
Z, g, then chi/chi_nr: matrix, compact, 1-(4/3)x^2
  1 1.999964 0.999929 0.999929 0.999929
 20 1.985723 0.971686 0.971685 0.971599
 50 1.908079 0.825946 0.825896 0.822495
 80 1.749208 0.569119 0.568796 0.545588
relative basis change of chi, Z=80, 30 to 40 = 5.5e-11
\end{verbatim}
